# First-Harmonic Force in Kelvin Probe Microscopy and Its Null

A conducting sphere of radius 20 nm is held 10 nm above a conducting plane. It carries an alternating bias of amplitude 1 V and a direct bias of 0.5 V. The plane attracts it with a mean electrostatic force of 17.7 pN, and a further force of amplitude 17.7 pN oscillates at twice the frequency of the bias. At the frequency of the bias itself there is no force. If the direct bias is removed, a component of 35.4 pN appears at that frequency; if it is raised to 0.8 V, a component of 21.2 pN appears with the opposite sign. Why does one harmonic vanish while the others remain, and why at 0.5 V?

The work functions of the two bodies in this example are 5.0 eV (sphere) and 4.5 eV (plane), and their difference is the clue. The result is derived below in two ways, first from energy and then from the forces on the surface charges.

## The voltage that acts across the gap

Let the tip be biased relative to the sample by

$$V(t)=V_{dc}+V_{ac}\sin\omega t .$$

Tip and sample are metals with uniform work functions $\phi_t$ and $\phi_s$. The charge is assumed to follow the bias without delay. The gap $z$ is held fixed for now, and a force is counted positive when it pushes the tip away from the sample.

A voltage source fixes the difference of the Fermi levels, not the difference of electrostatic potential. Let $\psi_i$ be the potential just outside metal $i$. An electron at rest there has energy $-e\psi_i$, and the Fermi level lies lower by the work function:

$$\mu_i=-\phi_i-e\psi_i .$$

A positive tip bias lowers the electron energies in the tip, so $\mu_t-\mu_s=-eV$. Inserting the two Fermi levels gives

$$-\phi_t+\phi_s-e(\psi_t-\psi_s)=-eV .$$

The potential difference across the gap, $U=\psi_t-\psi_s$, is therefore

$$U=V-V_{CPD},\qquad V_{CPD}=\frac{\phi_t-\phi_s}{e}. \tag{1}$$

Here $V_{CPD}=5.0-4.5=0.5$ V. With the terminals shorted, $U=-0.5$ V and the tip is negative: electrons have moved to the metal with the larger work function. If the bias were applied to the sample instead, the compensating value would change sign.

In a real metal the induced charge does not sit exactly on a geometric surface. Does this shift the compensation? A simple linear screening model gives a first answer. Take two flat metals with screening lengths $\lambda_s$ and $\lambda_t$, separated by a gap $d$, and let the potential relax linearly to its neutral interior value: $\psi''=(\psi-\psi_i)/\lambda_i^2$, where $\psi_i$ now denotes that interior value. The solution decays exponentially into each metal. If the slope in the gap is $g$, continuity of the slope makes the surface potentials $\psi_s+g\lambda_s$ and $\psi_t-g\lambda_t$. Their difference must equal $gd$, so

$$g=\frac{U}{d+\lambda_s+\lambda_t}. \tag{2}$$

In this model penetration widens the effective gap, but the field still vanishes at $U=0$. The sign of the gap correction belongs to the model. In a self-consistent jellium surface the induced charge is centred about 1.3 to 1.5 bohr outside the edge of the positive background, so the gap measured from that edge is effectively narrower. As long as the response is linear, either correction changes only the effective gap and not the null. For $d=3$ nm and deliberately long screening lengths of 0.5 and 1.0 nm, equation (2) gives $-0.5/4.5=-0.111$ V/nm at zero bias. A numerical solution of the screening equation agrees, and its field vanishes at a bias of 0.500 V.

## First derivation: energy at fixed charge

Let $Q$ be the charge on the tip, with the opposite charge on the sample. For linear, voltage-independent electrostatics $Q=C(z)U$. Building up the charge against the potential difference stores the field energy

$$W(Q,z)=\int_0^Q\frac{Q'}{C(z)}\,dQ'=\frac{Q^2}{2C(z)} .$$

Moving electrons between the metals also costs work-function energy, $QV_{CPD}$, but at fixed $Q$ this does not depend on $z$ and exerts no force.

Now disconnect the source in thought and displace the tip slowly by $dz$. The charge cannot change, so the mechanical work $F\,dz$ done by the field is paid for by the field energy:

$$F=-\left(\frac{\partial W}{\partial z}\right)_Q
=-\frac{Q^2}{2}\frac{d}{dz}\frac1C
=\frac{Q^2}{2C^2}C'(z).$$

Substituting $Q=CU$ gives

$$F=\tfrac12C'(z)\,U^2 . \tag{3}$$

The disconnection loses no generality, because the force at an instant depends on the charges present and not on what maintains them. The energy balance with the source connected confirms this. At constant $U$ the charge changes by $C'U\,dz$. The source, less the work-function cost, supplies $U\,dQ=C'U^2dz$. The field energy $\frac12CU^2$ takes up $\frac12C'U^2dz$, and the other half is mechanical work, as (3) states.

Write $D=V_{dc}-V_{CPD}$ for the uncompensated direct voltage. Then

$$U^2=(D+V_{ac}\sin\omega t)^2
=D^2+2DV_{ac}\sin\omega t+V_{ac}^2\sin^2\omega t .$$

With $\sin^2\omega t=\frac12(1-\cos2\omega t)$, equation (3) becomes

$$F=\frac{C'}2\left(D^2+\frac{V_{ac}^2}{2}\right)
+C'DV_{ac}\sin\omega t
-\frac{C'}4V_{ac}^2\cos2\omega t . \tag{4}$$

The first harmonic is

$$F_\omega(t)=C'(z)\,(V_{dc}-V_{CPD})\,V_{ac}\sin\omega t . \tag{5}$$

For $C'\neq0$ and $V_{ac}\neq0$ it vanishes if and only if $V_{dc}=V_{CPD}$. The factor 2 in the cross term has cancelled the $\frac12$ of the energy. The harmonic is a product of the direct and alternating voltages, so it needs both. The static and second-harmonic terms each have a part proportional to $V_{ac}^2$ that does not involve $D$, so they survive compensation.

## Second derivation: forces on the surface charges

This route uses neither energy nor capacitance. The potential in the gap obeys Laplace's equation, with value 0 on the sample and $U$ on the tip after a common constant is subtracted. The equation is linear and its solution unique, so multiplying $U$ by a number multiplies the whole solution by that number. The charge density on the tip is thus

$$\sigma(\mathbf r,t)=U(t)\,s(\mathbf r),$$

where $s$ is the density per volt and depends on geometry alone.

The field is $\sigma/\epsilon_0$ just outside a conductor and zero inside. A surface charge feels the mean of the two, since its own local contribution is equal and opposite on the two sides. The outward force per area is $\sigma^2/(2\epsilon_0)$. Its component along the direction away from the sample, with $n_z$ that component of the outward normal, integrates to

$$F=KU^2,\qquad K=\frac1{2\epsilon_0}\oint s^2\,n_z\,dA . \tag{6}$$

To extract the first harmonic, set $\theta=\omega t$ and project:

$$F_1=\frac1\pi\int_0^{2\pi}F\sin\theta\,d\theta .$$

Pair each instant in the first half-period with the one half a period later. There $\sin\theta$ changes sign, and the voltage goes from $D+V_{ac}\sin\theta$ to $D-V_{ac}\sin\theta$. Hence

$$F_1=\frac K\pi\int_0^\pi\left[(D+V_{ac}\sin\theta)^2-(D-V_{ac}\sin\theta)^2\right]\sin\theta\,d\theta .$$

The bracket equals $4DV_{ac}\sin\theta$, and $\int_0^\pi\sin^2\theta\,d\theta=\pi/2$, so

$$F_1=2K\,(V_{dc}-V_{CPD})\,V_{ac}. \tag{7}$$

The projection on $\cos\theta$ is zero: replacing $\theta$ by $\pi-\theta$ leaves $F$ unchanged and reverses $\cos\theta$.

The pairing shows what happens at the null. The first harmonic measures the difference between the attractions in the two half-cycles. When $D=0$, the second half-cycle repeats the first with all charges reversed. Reversing every charge leaves the force unchanged, so the force repeats after half a period and has no component at $\omega$. The tip is still attracted in both half-cycles.

Equations (5) and (7) agree if $K=\frac12C'$. A sphere above a plane allows both sides to be computed separately.

## Both sides evaluated for a sphere

Let the centre of the sphere be at height $h=R+z$. A charge $q_1=4\pi\epsilon_0RU$ at the centre, height $y_1=h$, puts the sphere at potential $U$. A mirror charge $-q_1$ at height $-y_1$ restores zero potential on the plane but disturbs the sphere.

A charge $-q$ at distance $L$ from the centre is compensated on the sphere by $+qR/L$ placed at distance $R^2/L$ from the centre, towards it. For a point on the sphere seen at angle $\gamma$ from that direction, the squared distance to the new charge is

$$R^2+\frac{R^4}{L^2}-\frac{2R^3}{L}\cos\gamma
=\frac{R^2}{L^2}\left(L^2+R^2-2RL\cos\gamma\right),$$

which is $R^2/L^2$ times the squared distance to the old one, so the two potentials cancel. Each new charge needs its own mirror charge, with $L=h+y_n$:

$$q_{n+1}=\frac{Rq_n}{h+y_n},\qquad y_{n+1}=h-\frac{R^2}{h+y_n}. \tag{8}$$

Define $\alpha$ by $\cosh\alpha=h/R=1+z/R$. The recursion is solved by

$$q_n=q_1\frac{\sinh\alpha}{\sinh n\alpha},\qquad y_n=R\sinh\alpha\coth n\alpha .$$

Both hold for $n=1$. If they hold for $n$, the addition theorem gives $h+y_n=R\sinh[(n+1)\alpha]/\sinh n\alpha$. Inserted in (8), this yields $q_{n+1}$ at once, and

$$y_{n+1}=R\,\frac{\cosh\alpha\sinh[(n+1)\alpha]-\sinh n\alpha}{\sinh[(n+1)\alpha]} .$$

Since $\sinh n\alpha=\sinh[(n+1)\alpha]\cosh\alpha-\cosh[(n+1)\alpha]\sinh\alpha$, the numerator is $\sinh\alpha\cosh[(n+1)\alpha]$, as required.

By Gauss's law the tip charge is the sum of the $q_n$, so

$$C=4\pi\epsilon_0R\sum_{n=1}^\infty\frac{\sinh\alpha}{\sinh n\alpha}. \tag{9}$$

The $n=1$ term is constant. Each later term falls as $\alpha$ grows, because its logarithmic derivative $\coth\alpha-n\coth n\alpha$ is negative ($x\coth x$ increases with $x$). Hence $C'<0$: the force is attractive.

For the direct force, the field of the plane's charges above the plane is that of the mirror charges. Outside the sphere, its surface charge acts like the $q_n$, so it pulls on the plane as they do, and by action and reaction the force on the tip is

$$F=-\frac1{4\pi\epsilon_0}\sum_{n,m}\frac{q_nq_m}{(y_n+y_m)^2}. \tag{10}$$

For $z\gg R$ the two routes can be compared by hand. The leading pair in (10) gives

$$F\simeq-\frac{(4\pi\epsilon_0RU)^2}{4\pi\epsilon_0(2h)^2}=-\frac{\pi\epsilon_0R^2U^2}{h^2}.$$

In (9) the first two terms give $C\simeq4\pi\epsilon_0R\,[1+R/(2h)]$, so $\frac12C'U^2$ is the same expression.

In the opposite limit, $z\ll R$, the facing surfaces act locally as parallel plates with separation $z+\rho^2/(2R)$ at distance $\rho$ from the axis. To leading order

$$F\simeq-\frac{\epsilon_0U^2}{2}\int_0^\infty\frac{2\pi\rho\,d\rho}{[z+\rho^2/(2R)]^2}=-\frac{\pi\epsilon_0RU^2}{z}.$$

The strength and its distance law change between the limits; the compensating bias does not.

At $R=20$ nm and $z=10$ nm, $\cosh\alpha=1.5$ and $\alpha=0.962$. The series gives $C=3.417$ aF and $C'=-70.72$ pN/V². At $U=1$ V the energy formula gives $-35.36$ pN, and the Coulomb sum (10) gives the same. The two were also tested against each other at three other voltages of both signs.

## Reading the three bias settings

With $V_{ac}=1$ V, equation (5) gives the coefficients of $\sin\omega t$:

- $V_{dc}=0$: $(-70.72)(-0.5)(1)=+35.36$ pN, or $4.29\times10^{-4}$ hartree/bohr;
- $V_{dc}=0.5$ V: $(-70.72)(0)(1)=0$;
- $V_{dc}=0.8$ V: $(-70.72)(0.3)(1)=-21.22$ pN.

The sign reversal tells a feedback loop which way to adjust the bias. The null can also be found without knowing $C'$: a straight line through the first and last values crosses zero at

$$0.8\times\frac{35.36}{35.36+21.22}=0.500\ \text{V}.$$

The static force at the null is $\frac12(-70.72)(0.5)=-17.68$ pN, and the coefficient of $\cos2\omega t$ is $-\frac14(-70.72)=+17.68$ pN. Together they make $-35.36\sin^2\omega t$ pN, a pull that falls to zero twice per period and never becomes a push. Away from the null the static attraction is larger: 26.52 pN at zero bias and 20.86 pN at 0.8 V. These values describe the sphere alone; the cone and cantilever of a real probe would add to $C'$. They are also purely electrostatic: van der Waals attraction, left out here, adds a pull that at fixed gap is constant in time and does not affect the harmonics.

## When the tip moves

The force bends the cantilever, so $z$ and hence $C'(z)$ vary in time. At compensation $U^2=V_{ac}^2\sin^2\omega t$ has period $\pi/\omega$. If the tip responds with that same period, so does $C'(z(t))$, and so does the force. The first harmonic then remains zero even for a nonlinear $C'(z)$.

This was tested by integrating the motion for a spring constant $k=2$ N/m, a mechanical quality factor of 10 and a bias at the free resonance. Without direct bias the amplitude at $\omega$ was 0.177 nm, as expected from $10\times35.36/2000$ with $k=2000$ pN/nm. At compensation it was below $10^{-10}$ nm. The starting transient accounts for a remainder of this size: the tip starts about 0.01 nm away from the periodic motion, and over the 60 periods before the measurement this offset decays by the factor $e^{-60\pi/Q_m}=e^{-6\pi}\approx6.5\times10^{-9}$, where $Q_m=10$ is the quality factor.

The condition on the period can fail. A small departure $x$ from the periodic motion feels the stiffness $k-\frac12C''U^2$. With $U^2=\frac12V_{ac}^2(1-\cos2\omega t)$, this contains a part $\frac14C''V_{ac}^2\cos2\omega t$. Its size relative to $k$ is

$$\eta=\frac{C''V_{ac}^2}{4k}.$$

Let $\omega$ be tuned to the resonance, including its static softening, and let $\tau=\omega t$. For quality factor $Q_m$ and to leading order in $\eta$,

$$\ddot x+\frac{\dot x}{Q_m}+(1+\eta\cos2\tau)\,x=0 .$$

Insert $x=a\cos\tau+b\sin\tau$ with slowly varying $a$ and $b$, and keep the terms at frequency 1. The modulation contributes $\frac\eta2(a\cos\tau-b\sin\tau)$, so that

$$\dot a=-\frac a{2Q_m}-\frac{\eta b}4,\qquad
\dot b=-\frac b{2Q_m}-\frac{\eta a}4 .$$

The combination $a-b$ grows at the rate $\eta/4-1/(2Q_m)$. Motion at $\omega$ therefore builds up by itself when

$$Q_m>\frac2\eta=\frac{8k}{C''V_{ac}^2}. \tag{11}$$

Here $C''=9.35$ pN/(nm V²), so $\eta=9.35/8000=1.17\times10^{-3}$ and the limit is about 1700. Integration of the linear equation confirms decay at 0.9 of this value and growth at 1.1. Above the limit, and with the bias tuned in this way, motion at $\omega$ no longer proves that the direct voltage is uncompensated. The tuning is narrow. Even without damping, growth needs $\omega$ within a relative distance of about $\eta/4$ of the softened resonance. The free resonance lies about $\eta/2$ above it and is stable here. Other force gradients, such as that of the van der Waals pull, move the resonance by comparable amounts and belong in the softening. A smaller $V_{ac}$ raises the limit.

## What each derivation assumes

Both derivations rest on (1), on charge that follows the bias at once, and on a charge proportional to $U$. They use the last assumption differently, and each can be extended where the other, as written, stops.

The energy derivation needs a reversible energy function of charge and gap. It ties the force to the measurable quantity $C'$ and can be carried over to a charge that is not proportional to voltage, as in a semiconductor with band bending. From $dW=U\,dQ-F\,dz$, the function $G=QU-W$ obeys $dG=Q\,dU+F\,dz$. Suppose $Q=CU+BU^2$, with $B(z)$ a small asymmetry between the two polarities. With no charge and no force at $U=0$, integration over $U$ gives $G=\frac12CU^2+\frac13BU^3$ up to a constant, and

$$F=\tfrac12C'U^2+\tfrac13B'U^3 .$$

At $D=0$ the cubic term contains $\sin^3\omega t=\frac14(3\sin\omega t-\sin3\omega t)$. A first harmonic $\frac14B'V_{ac}^3\sin\omega t$ remains. To first order in $B'$ the null moves to

$$V_{dc}=V_{CPD}-\frac{B'V_{ac}^2}{4C'} .$$

At a fixed gap, this failure thus shows as a null that shifts in proportion to $V_{ac}^2$ at small amplitude. A shift with amplitude can also be instrumental: a constant offset in the detected signal moves the null as $1/V_{ac}$.

The surface-force derivation needs superposition but no energy function. It shows that a null at $D=0$ requires less than a quadratic law: it is enough that the force be unchanged when $U$ is reversed. This symmetry alone does not exclude further nulls at other values of $D$. It also handles fixed charges on the sample, or patches of different work function there. These add to the tip a density $\sigma_0(\mathbf r)$ that is present even at $U=0$, where $U$ is now defined with a chosen reference value of $\phi_s$. Squaring $Us+\sigma_0$ gives

$$F=KU^2+LU+M,\qquad L=\frac1{\epsilon_0}\oint s\,\sigma_0\,n_z\,dA ,$$

with $M$ independent of the bias. The first harmonic becomes $(2KD+L)V_{ac}\sin\omega t$, and it vanishes at

$$V_{dc}=V_{CPD}-\frac{L}{2K}. \tag{12}$$

A null still exists, but it no longer gives the difference of two work functions. Both $K$ and $L$ depend on the gap, so the compensating bias will in general change with tip height. For uniform metals without fixed charges $L=0$ and it does not. Measuring the null at several heights and several alternating amplitudes can therefore reveal a failure of the assumptions behind (5), but a constant null does not prove them. A uniform, laterally unbounded sheet of fixed charge, with density $\sigma_f$ at a height $t$ above the sample and below the tip, raises the potential everywhere beyond it by $\sigma_f t/\epsilon_0$ if vacuum lies beneath it, and by $\sigma_f t/(\epsilon_r\epsilon_0)$ if it rests on an insulating layer of permittivity $\epsilon_r$. It acts like a changed sample work function and shifts the null by this same amount at every tip height and every alternating amplitude. The numerical output below lists the forces on the sphere for uniform metals, at one gap and one alternating amplitude.

## Table of computed values

```
sphere radius: 20.0 nm
gap: 10.0 nm
tip work function: 5.00 eV
sample work function: 4.50 eV
contact potential difference V_CPD: 0.500 V
ac bias amplitude: 1.00 V
screening model: gap 3.0 nm, lengths 0.5 (sample), 1.0 (tip) nm
screening model, bias for zero gap field: 0.500000 V
screening model, slope at zero bias: -0.11111 V/nm
formula for that slope: -0.11111 V/nm
cosh(alpha): 1.500
alpha: 0.96242
capacitance C: 3.4167 aF
capacitance gradient C': -70.724 pN/V^2
second derivative C'': 9.350 pN/(nm V^2)
tip charge at V = 0: -10.663 e
Coulomb-sum force at U = 1 V: -35.3619 pN
energy-formula force at U = 1 V: -35.3619 pN
V_dc = 0.0 V, static force: -26.521 pN
V_dc = 0.0 V, sin(wt) coefficient: 35.362 pN
V_dc = 0.0 V, cos(2wt) coefficient: 17.681 pN
V_dc = 0.5 V, static force: -17.681 pN
V_dc = 0.5 V, sin(wt) coefficient: 0.000 pN
V_dc = 0.5 V, cos(2wt) coefficient: 17.681 pN
V_dc = 0.8 V, static force: -20.864 pN
V_dc = 0.8 V, sin(wt) coefficient: -21.217 pN
V_dc = 0.8 V, cos(2wt) coefficient: 17.681 pN
sin(wt) coefficient at V_dc = 0: 4.292e-04 hartree/bohr
spring constant: 2.00 N/m
quality factor in motion test: 10
tip amplitude at w, V_dc = 0: 0.1771 nm
estimate Q_m F_w / k of that amplitude: 0.1768 nm
tip amplitude at w, V_dc = V_CPD: 6.3e-11 nm
relative stiffness modulation: 1.169e-03
quality factor at subharmonic threshold: 1711
growth factor at 0.9 of threshold: 0.999898
growth factor at 1.1 of threshold: 1.000083
```
